# Energy and forces of a doped monolayer: planar gate versus background: verification in Python

```python
"""Charged monolayer: planar gate versus uniform background.

Result under test (Hartree atomic units, energies per area):
  U_gate = U_iso + 2 pi s (s zg - m)
  U_bg   = U_iso + pi s^2 L/6 + (2 pi/L)(s q2 - m^2)
s, m, q2 : zeroth, first, second z-moments of the layer charge density
zg       : height of the gate sheet, which carries charge -s per area
L        : period of the cell along z
U_iso    : energy of the layer charge with the open kernel -2 pi |z|
Extra force on an ion of charge q: 2 pi s q towards the gate, or
-4 pi q (s z - m)/L in the background.
The model layer has three planes of Gaussian ion charge and three filled
z-subbands, solved self-consistently with local exchange. Holes leave the
highest subband, with a constant in-plane density of states.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.signal import resample

pi = np.pi
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]  # eV
FIELD = 10 * HARTREE / BOHR                               # MV/cm
FORCE = HARTREE / BOHR                                    # eV/nm

# Layer model: rough CrI3-like geometry, valence charges 7 (I) and 6 (Cr)
lattice_nm, thickness_nm = 0.70, 0.30
cell_area = np.sqrt(3) / 2 * (lattice_nm / BOHR) ** 2
atoms = np.array([3, 2, 3])
valence = np.array([7, 6, 7])
plane_charge = atoms * valence / cell_area
subband_filling = plane_charge.sum() / 3
ion_width = 0.8
hole_mass = 1.0
hole_dos = hole_mass / (2 * pi)          # one spin direction
spacing = 0.375                          # grid step, bohr
TAIL = 1e-15                             # smooths exchange in vacuum
kinetic_cache = {}


def gaussian(z, centre, width):
    x = (z - centre) / width
    return np.exp(-x * x / 2) / (width * np.sqrt(2 * pi))


def moments(z, charge):
    return [spacing * np.sum(charge * z ** j) for j in range(3)]


def electrostatics(z, charge, mode, gate_z):
    """Energy, potential and field from a periodic solution."""
    length = len(z) * spacing
    k = 2 * pi * np.fft.fftfreq(len(z), spacing)
    phi_k = np.zeros(len(z), complex)
    phi_k[1:] = 4 * pi * np.fft.fft(charge)[1:] / k[1:] ** 2
    phi = np.fft.ifft(phi_k).real
    field = np.fft.ifft(-1j * k * phi_k).real
    energy = spacing * np.sum(charge * phi) / 2
    if mode == "gate":
        s, m, q2 = moments(z, charge)
        energy += (2 * pi * s * (s * gate_z - m) - pi * s**2 * length / 6
                   - 2 * pi / length * (s * q2 - m * m))
        phi = (phi - pi * s * length / 3 + 2 * pi * s * (gate_z - z)
               - 2 * pi / length * (s * z**2 - 2 * m * z + q2))
        field = field + 4 * pi / length * (s * z - m) + 2 * pi * s
    return energy, phi, field


def solve(mode, planes, holes, points=160, gate_z=40.0, wall=None):
    """Self-consistent layer; returns energy per area, forces, fields."""
    z = (np.arange(points) - points // 2) * spacing
    if points not in kinetic_cache:
        k = 2 * pi * np.fft.fftfreq(points, spacing)
        t = np.fft.ifft(k[:, None] ** 2 / 2
                        * np.fft.fft(np.eye(points), axis=0), axis=0).real
        kinetic_cache[points] = (t + t.T) / 2
    kinetic = kinetic_cache[points]
    shapes = np.array([gaussian(z, c, ion_width) for c in planes])
    ions = plane_charge @ shapes
    occupation = np.array([1.0, 1.0, 1.0]) * subband_filling
    occupation[2] -= holes
    wall_v = np.zeros(points) if wall is None else wall(z)

    def potential(n):
        es, phi, field = electrostatics(z, ions - n, mode, gate_z)
        v = -phi - (3 / pi * (n + TAIL)) ** (1 / 3) + wall_v
        return es, phi, field, v

    n = sum(q * gaussian(z, c, 1.8) for q, c in zip(plane_charge, planes))
    n *= occupation.sum() / (spacing * n.sum())
    v = potential(n)[3]
    v_list, r_list, mix = [], [], 0.2
    for step in range(250):
        level, psi = eigh(kinetic + np.diag(v), subset_by_index=[0, 2])
        psi = psi / np.sqrt(spacing)
        n = psi**2 @ occupation
        es, phi, field, v_out = potential(n)
        residual = v_out - v
        if np.max(np.abs(residual)) < 5e-10:
            break
        v_list, r_list = (v_list + [v])[-9:], (r_list + [residual])[-9:]
        new_v = v + mix * residual
        if step > 2:
            dv = np.diff(np.array(v_list), axis=0).T
            dr = np.diff(np.array(r_list), axis=0).T
            coef = np.linalg.lstsq(dr, residual, rcond=None)[0]
            new_v = new_v - (dv + mix * dr) @ coef
        v = new_v
    else:
        raise AssertionError("self-consistency not reached")
    kin = spacing * np.sum(occupation * np.sum(psi * (kinetic @ psi), axis=0))
    exch = -0.75 * (3 / pi) ** (1 / 3) * spacing * np.sum(
        (n + TAIL) ** (4 / 3) - TAIL ** (4 / 3))
    energy = (kin + exch + es + spacing * np.sum(n * wall_v)
              + holes**2 / (2 * hole_dos))
    return SimpleNamespace(
        z=z, n=n, charge=ions - n, energy=energy, es=es, phi=phi,
        field=field, fermi=level[2] - holes / hole_dos,
        force=plane_charge * spacing * (shapes @ field),
        moments=moments(z, ions - n), length=points * spacing)


def slope(function, step):
    """Fourth-order central derivative at zero."""
    return (8 * (function(step) - function(-step))
            - function(2 * step) + function(-2 * step)) / (12 * step)


# ---- Tests at heavy doping, asymmetric layer, so that errors show ----
planes = np.array([-2.9, 0.3, 2.7])
heavy, gate_z = 3e-3, 40.0
gate = solve("gate", planes, heavy)
back = solve("background", planes, heavy)
s, m, q2 = gate.moments

# Ionic forces against differences of the total energy
unit = np.eye(3)
errors = []
for i in range(3):
    d = slope(lambda x: solve("gate", planes + x * unit[i], heavy).energy,
              0.02)
    errors.append(abs(gate.force[i] + d))
d = slope(lambda x: solve("background", planes + x * unit[2], heavy).energy,
          0.02)
errors.append(abs(back.force[2] + d))
force_error = max(errors)
assert force_error < 2e-6, errors

# Net force: pressure towards the gate, none in the background
assert abs(gate.force.sum() - 2 * pi * heavy**2) < 5e-7
assert abs(back.force.sum()) < 5e-7


# A wall that repels the electrons enters the force balance
def wall(z):
    return np.exp(-(z - 9.0) ** 2 / 2)


held = solve("gate", planes, heavy, wall=wall)
wall_push = spacing * np.sum(held.n * (held.z - 9.0) * wall(held.z))
d = slope(lambda x: solve("gate", planes + x, heavy, wall=wall).energy, 0.02)
assert abs(held.force.sum() + d) < 2e-6
assert abs(held.force.sum() - 2 * pi * heavy**2 - wall_push) < 5e-7
assert wall_push < -1e-6

# Field, energy and voltage straight from Gauss's law
fine = 8
zf = gate.z[0] + np.arange(fine * len(gate.z)) * spacing / fine
enclosed = CubicSpline(zf, resample(gate.charge, len(zf))).antiderivative()
gauss_field = 4 * pi * enclosed(zf)
rest = gate_z - zf[-1]
gauss_energy = (CubicSpline(zf, gauss_field**2).integrate(zf[0], zf[-1])
                / (8 * pi) + 2 * pi * heavy**2 * rest)
gauss_drop = (CubicSpline(zf, gauss_field).integrate(zf[0], zf[-1])
              + 4 * pi * heavy * rest)
assert np.max(np.abs(gauss_field[::fine] - gate.field)) < 1e-6
energy_error = abs(gauss_energy - gate.es)
assert energy_error < 2e-7
assert abs(gauss_drop - 4 * pi * (s * gate_z - m)) < 1e-5

# Background field outside the layer, again from Gauss's law
sb, mb, qb = back.moments
density = resample(back.charge, len(zf)) - sb / back.length
bg_field = 4 * pi * CubicSpline(zf, density).antiderivative()(zf)
bg_field -= bg_field.mean()
outside = np.abs(zf) > 20
formula = 2 * pi * sb * np.sign(zf) - 4 * pi * (sb * zf - mb) / back.length
assert np.max(np.abs(bg_field - formula)[outside]) < 2e-6

# Energy against electron number (minus the hole density)
gate_phi = -2 * pi * (s * gate_z - m)
d = slope(lambda x: solve("gate", planes, heavy + x).energy, 1e-4)
number_error = abs(-d - (gate.fermi + gate_phi))
assert number_error < 2e-6
d = slope(lambda x: solve("background", planes, heavy + x).energy, 1e-4)
assert abs(-d - back.fermi) < 2e-6

# Cell length: matters for the background, not for the gate
longer = solve("background", planes, heavy, points=166)
shorter = solve("background", planes, heavy, points=154)
d = (longer.energy - shorter.energy) / (longer.length - shorter.length)
part1 = pi * sb**2 / 6
part2 = -2 * pi / back.length**2 * (sb * qb - mb**2)
# finite step 2.25 bohr in 60 bohr gives a relative error near 0.002
assert abs(d - part1 - part2) < 0.01 * (abs(part1) + abs(part2))
wide_gate = solve("gate", planes, heavy, points=192)
assert abs(wide_gate.energy - gate.energy) < 1e-7

# Three dimensions: gate built from discrete charges, with dipole term
side, height, blur = 6.0, 30.0, 0.9
volume = side**2 * height
ix, iy, iz = np.meshgrid(np.arange(-6, 7), np.arange(-6, 7),
                         np.arange(-30, 31), indexing="ij")
waves = 2 * pi * np.column_stack([ix.ravel() / side, iy.ravel() / side,
                                  iz.ravel() / height])
waves = waves[np.sum(waves**2, axis=1) > 1e-12]
wave2 = np.sum(waves**2, axis=1)
weight = 2 * pi / volume * np.exp(-wave2 * blur**2) / wave2
point_q = np.array([1.0, -0.6, 0.4])
point_r = np.array([[0.7, 1.1, 0.0], [2.9, 3.6, 1.3], [4.4, 0.8, 2.5]])


def lattice_energy(charges, positions):
    total = charges @ np.exp(1j * positions @ waves.T)
    return np.sum(weight * np.abs(total) ** 2)


def deviation(per_side):
    """Largest misfit of the gate-minus-background force on the ions."""
    sheet = np.array([[i * side / per_side, j * side / per_side, 9.0]
                      for i in range(per_side) for j in range(per_side)])
    sheet_q = -np.ones(len(sheet)) * point_q.sum() / len(sheet)
    all_q = np.concatenate([point_q, sheet_q])

    def difference(r):
        every = np.vstack([r, sheet])
        dipole = all_q @ every[:, 2]
        return (lattice_energy(all_q, every) + 2 * pi / volume * dipole**2
                - lattice_energy(point_q, r))

    s3 = point_q.sum() / side**2
    m3 = point_q @ point_r[:, 2] / side**2
    worst = 0.0
    for i in range(3):
        for axis in range(3):
            shift = np.zeros((3, 3))
            shift[i, axis] = 1e-3
            found = -(difference(point_r + shift)
                      - difference(point_r - shift)) / 2e-3
            expected = 0.0
            if axis == 2:
                expected = point_q[i] * (2 * pi * s3 + 4 * pi / height
                                         * (s3 * point_r[i, 2] - m3))
            worst = max(worst, abs(found - expected))
    return worst


coarse_sheet, dense_sheet = deviation(1), deviation(3)
assert dense_sheet < 1e-7 and coarse_sheet > 1e-6

# ---- Worked example ----
holes_cm2, gate_nm = 5e12, 2.0
p = holes_cm2 * (BOHR * 1e-7) ** 2
zg = gate_nm / BOHR
half = thickness_nm / (2 * BOHR)
layer = np.array([-half, 0.0, half])
neutral = solve("background", layer, 0.0)
g = solve("gate", layer, p, gate_z=zg)
b = solve("background", layer, p)
b_wide = solve("background", layer, p, points=240)
sg, mg, _ = g.moments
drop = 4 * pi * (sg * zg - mg)
work = -g.phi[0] - g.fermi
hole_cost = -g.fermi + 2 * pi * (sg * zg - mg)
assert abs(hole_cost - work - drop) < 1e-6
assert work > 0
per_atom = cell_area / atoms * FORCE
gate_change = (g.force - neutral.force) * per_atom
back_change = (b.force - neutral.force) * per_atom
sigma_si = holes_cm2 * 1e4 * sc.e
pressure = sigma_si**2 / (2 * sc.epsilon_0) / 1e6
bare = valence * 2 * pi * p * FORCE


def show(label, value, unit, digits=4):
    values = np.atleast_1d(value)
    text = ", ".join(f"{x:.{digits}g}" for x in values)
    print(f"{label}: {text} {unit}".rstrip())


def at(solution, nm):
    return np.interp(nm / BOHR, solution.z, solution.field) * FIELD


print("TESTS (atomic units)")
show("heavy test doping", heavy / (BOHR * 1e-7) ** 2, "cm^-2")
show("largest ionic force error", force_error, "Ha/bohr^3", 2)
show("bare gate force on outer plane", plane_charge[2] * 2 * pi * heavy,
     "Ha/bohr^3")
show("field-energy error", energy_error, "Ha/bohr^2", 2)
show("electron-number derivative error", number_error, "Ha", 2)
show("force misfit, 1 gate charge per cell", coarse_sheet, "Ha/bohr", 2)
show("force misfit, 9 gate charges per cell", dense_sheet, "Ha/bohr", 2)
print("EXAMPLE INPUTS (rough CrI3-like regime)")
show("lattice constant", lattice_nm, "nm")
show("distance between outer planes", thickness_nm, "nm")
show("hole density", holes_cm2, "cm^-2")
show("holes per cell", p * cell_area, "")
show("gate distance from middle plane", gate_nm, "nm")
show("in-plane hole mass", hole_mass, "electron masses")
show("cell length, background", b.length * BOHR, "nm")
print("EXAMPLE RESULTS")
show("sheet charge", sigma_si * 100, "uC/cm2")
show("gate: field at -1 nm, +1 nm", [at(g, -1) + 0.0, at(g, 1)], "MV/cm")
show("background: field at -1 nm, +1 nm", [at(b, -1), at(b, 1)], "MV/cm")
show("mean gate field on layer", 2 * pi * p * FIELD, "MV/cm")
show("pressure towards gate", pressure, "MPa")
show("charge centroid, gate", mg / sg * BOHR, "nm")
show("voltage drop, far-side vacuum to gate", drop * HARTREE, "V")
show("far-side work function", work * HARTREE, "eV")
show("cost of a hole, gate", hole_cost * HARTREE, "eV")
show("-Fermi level, background", -b.fermi * HARTREE, "eV")
show("longer background cell", b_wide.length * BOHR, "nm")
show("-Fermi level, longer cell", -b_wide.fermi * HARTREE, "eV")
to_mev = cell_area * HARTREE * 1000
show("sheet energy 2 pi s^2 zg per cell", 2 * pi * p**2 * zg * to_mev, "meV")
show("background term pi s^2 L/6 per cell",
     pi * p**2 * b.length / 6 * to_mev, "meV")
show("background potential span, zero-thickness layer", pi * p * b.length / 2 * HARTREE, "V")
print("Force per atom, order: far I, Cr, near I; + is towards gate")
show("bare gate force", bare, "eV/nm")
show("change on doping, gate", gate_change, "eV/nm")
show("change on doping, background", back_change, "eV/nm")
show("gate minus background", gate_change - back_change, "eV/nm")
show("net gate force per cell", atoms @ gate_change, "eV/nm", 3)
print("NEGLECTED EFFECTS (rough spacer and use conditions)")
eps_r, breakdown, barrier_ev, tunnel_mass, kelvin = 3.0, 10.0, 3.0, 0.5, 40.0
show("spacer permittivity, breakdown field", [eps_r, breakdown], "(-, MV/cm)")
show("field in such a spacer", 4 * pi * p / eps_r * FIELD, "MV/cm")
show("sheet voltage in such a spacer", 4 * pi * p * zg / eps_r * HARTREE, "V")
slope_field = 4 * pi * p / eps_r
action = quad(lambda x: np.sqrt(2 * tunnel_mass * max(
    barrier_ev / HARTREE - slope_field * x, 0.0)), 0, zg)[0]
show("tunnel barrier, mass", [barrier_ev, tunnel_mass], "(eV, electron masses)")
show("log10 of exponential tunnelling factor", -2 * action / np.log(10), "", 3)
fermi_mev = p / hole_dos * HARTREE * 1000
thermal = sc.k * kelvin / sc.e * 1000
show("hole Fermi energy", fermi_mev, "meV")
show("temperature, thermal energy", [kelvin, thermal], "(K, meV)")
show("thermal shift of hole level",
     thermal * np.log1p(-np.exp(-fermi_mev / thermal)), "meV", 2)
show("rise of Fermi energy if mass is halved", fermi_mev, "meV")
show("unscreened in-plane exchange per hole",
     -4 * np.sqrt(4 * pi * p) / (3 * pi) * HARTREE, "eV", 3)
hole_distance = 1 / np.sqrt(p)
show("mean hole distance", hole_distance * BOHR, "nm", 3)
show("gate response factor, first harmonic of square hole lattice",
     np.exp(-4 * pi * zg / hole_distance), "", 2)
print("every check passed")
```

Printed output:

```
TESTS (atomic units)
heavy test doping: 1.071e+14 cm^-2
largest ionic force error: 8.2e-11 Ha/bohr^3
bare gate force on outer plane: 0.002612 Ha/bohr^3
field-energy error: 3.2e-10 Ha/bohr^2
electron-number derivative error: 1.4e-10 Ha
force misfit, 1 gate charge per cell: 0.00013 Ha/bohr
force misfit, 9 gate charges per cell: 1.8e-08 Ha/bohr
EXAMPLE INPUTS (rough CrI3-like regime)
lattice constant: 0.7 nm
distance between outer planes: 0.3 nm
hole density: 5e+12 cm^-2
holes per cell: 0.02122
gate distance from middle plane: 2 nm
in-plane hole mass: 1 electron masses
cell length, background: 3.175 nm
EXAMPLE RESULTS
sheet charge: 0.8011 uC/cm2
gate: field at -1 nm, +1 nm: -4.697e-07, 9.048 MV/cm
background: field at -1 nm, +1 nm: -1.674, 1.674 MV/cm
mean gate field on layer: 4.524 MV/cm
pressure towards gate: 3.624 MPa
charge centroid, gate: 0.293 nm
voltage drop, far-side vacuum to gate: 1.544 V
far-side work function: 8.447 eV
cost of a hole, gate: 9.992 eV
-Fermi level, background: 7.12 eV
longer background cell: 4.763 nm
-Fermi level, longer cell: 7.718 eV
sheet energy 2 pi s^2 zg per cell: 19.2 meV
background term pi s^2 L/6 per cell: 2.54 meV
background potential span, zero-thickness layer: 0.3591 V
Force per atom, order: far I, Cr, near I; + is towards gate
bare gate force: 3.167, 2.714, 3.167 eV/nm
change on doping, gate: -0.01854, -0.1221, 0.1031 eV/nm
change on doping, background: -0.03384, -1.016e-10, 0.03384 eV/nm
gate minus background: 0.0153, -0.1221, 0.0693 eV/nm
net gate force per cell: 0.0096 eV/nm
NEGLECTED EFFECTS (rough spacer and use conditions)
spacer permittivity, breakdown field: 3, 10 (-, MV/cm)
field in such a spacer: 3.016 MV/cm
sheet voltage in such a spacer: 0.6032 V
tunnel barrier, mass: 3, 0.5 (eV, electron masses)
log10 of exponential tunnelling factor: -10.3
hole Fermi energy: 23.94 meV
temperature, thermal energy: 40, 3.447 (K, meV)
thermal shift of hole level: -0.0033 meV
rise of Fermi energy if mass is halved: 23.94 meV
unscreened in-plane exchange per hole: -0.484 eV
mean hole distance: 4.47 nm
gate response factor, first harmonic of square hole lattice: 0.0036
every check passed
```
